# Four-terminal reciprocity from Onsager symmetry and current conservation: a numerical check

```python
# Result under test: for a linear conductor I_i = sum_j G_ij(B) V_j with
# G_ij(B) = G_ji(-B) and conserved current,
#     R_{mn,kl}(B) = R_{kl,mn}(-B),
# where R_{mn,kl} = (V_k - V_l)/I, current I enters at m and leaves at n, and
# all other terminals float. B: magnetic field along z, G: conductance matrix.
# Test object: a Hall cross with misaligned arms, solved by finite elements.
# Terminals: 1 left, 2 right, 3 top, 4 bottom (indices 0..3 in the code).
import itertools
import numpy as np
from scipy.constants import e, hbar, k as k_B, m_e
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

density = 3e15          # m^-2
mobility = 10.0         # m^2/Vs
field = 0.05            # T
temperature = 77.0      # K
mass = 0.067 * m_e      # effective mass of GaAs electrons
arm_width = 20e-6       # m
current = 1e-6          # A
remanent = 1e-3         # T
rho0 = 1 / (density * e * mobility)
SIDES = ("left", "right", "top", "bottom")


def drude_sigma(B):
    """Sheet conductivity of electrons, from E = rho0 j + (j x B)/(n e)."""
    hall = B / (density * e)
    return np.linalg.inv(np.array([[rho0, hall], [-hall, rho0]]))


def cross_mask(k):
    """Cells of the cross; k cells per 10 micrometres."""
    mask = np.zeros((10 * k, 10 * k), bool)
    mask[3*k:7*k, 3*k:7*k] = True      # body
    mask[:3*k, 4*k:6*k] = True         # left arm
    mask[7*k:, 5*k:7*k] = True         # right arm
    mask[3*k:5*k, 7*k:] = True         # top arm
    mask[5*k:7*k, :3*k] = True         # bottom arm
    return mask


def assemble(mask, sides, sigma):
    """Matrix giving injected currents from potentials; contacts come first."""
    nx, ny = mask.shape
    ix, iy = np.nonzero(mask)
    corner = ix * (ny + 1) + iy
    cells = np.stack([corner, corner + 1, corner + ny + 1, corner + ny + 2], 1)
    used = np.unique(cells)
    a, b = np.divmod(used, ny + 1)
    edge = {"left": a == 0, "right": a == nx, "top": b == ny, "bottom": b == 0}
    number = np.full(len(used), -1)
    for t, side in enumerate(sides):
        number[edge[side]] = t
    free = number < 0
    number[free] = len(sides) + np.arange(free.sum())
    lookup = np.zeros((nx + 1) * (ny + 1), int)
    lookup[used] = number
    dof = lookup[cells]
    M = np.array([[2, 1], [1, 2]]) / 6
    S = np.array([[1, -1], [-1, 1]])
    C = np.array([[-1, -1], [1, 1]]) / 2
    element = (sigma[0, 0] * np.kron(S, M) + sigma[1, 1] * np.kron(M, S)
               + sigma[0, 1] * np.kron(C, C.T) + sigma[1, 0] * np.kron(C.T, C))
    rows = np.repeat(dof, 4, axis=1).ravel()
    cols = np.tile(dof, (1, 4)).ravel()
    vals = np.tile(element.ravel(), len(cells))
    return coo_matrix((vals, (rows, cols))).tocsc()


def conductance(K, nt):
    """Terminal currents for unit voltage on each terminal in turn."""
    inner = splu(K[nt:, nt:]).solve(K[nt:, :nt].toarray())
    return K[:nt, :nt].toarray() - K[:nt, nt:] @ inner


def simulate(K, m, n, k, l):
    """Direct measurement: inject at m, extract at n, read floating k and l."""
    source = np.zeros(K.shape[0])
    source[m] += 1
    source[n] -= 1
    V = np.concatenate([[0.0], splu(K[1:, 1:]).solve(source[1:])])
    return V[k] - V[l]


def resistance(G, m, n, k, l):
    """Same measurement from a terminal matrix, last terminal grounded."""
    source = np.zeros(len(G))
    source[m] += 1
    source[n] -= 1
    V = np.append(np.linalg.solve(G[:-1, :-1], source[:-1]), 0.0)
    return V[k] - V[l]


# General theorem: six terminals, random non-symmetric conserving matrices
rng = np.random.default_rng(4)
worst_random = 0.0
for trial in range(5):
    G6 = np.zeros((6, 6))
    for _ in range(8):
        G6 += rng.random() * (np.eye(6) - np.eye(6)[rng.permutation(6)])
    assert np.linalg.norm(G6 - G6.T) > 0.1
    sym_eig = np.linalg.eigvalsh((G6 + G6.T) / 2)
    assert abs(sym_eig[0]) < 1e-10 and sym_eig[1] > 1e-3
    for p, q in itertools.product(itertools.combinations(range(6), 2), repeat=2):
        gap = abs(resistance(G6, *p, *q) - resistance(G6.T, *q, *p))
        worst_random = max(worst_random, gap)
assert worst_random < 1e-9

# Solver against the known resistance of a square with two full-side contacts
square = conductance(assemble(np.ones((80, 80), bool), ("left", "right"),
                              drude_sigma(field)), 2)
square_R = 1 / square[0, 0]
hall_ideal = field / (density * e)
square_exact = np.hypot(rho0, hall_ideal)
assert abs(square_R / square_exact - 1) < 0.01

# The cross at both field signs and at zero field
mask = cross_mask(16)
K_plus = assemble(mask, SIDES, drude_sigma(field))
K_minus = assemble(mask, SIDES, drude_sigma(-field))
K_zero = assemble(mask, SIDES, drude_sigma(0.0))
G_plus, G_minus = conductance(K_plus, 4), conductance(K_minus, 4)
scale = np.abs(G_plus).max()
assert np.abs(G_plus - G_minus.T).max() < 1e-8 * scale
assert np.abs(G_plus - G_plus.T).max() > 1e-2 * scale
assert np.abs(G_plus.sum(0)).max() < 1e-8 * scale
assert np.abs(G_plus.sum(1)).max() < 1e-8 * scale
eig = np.linalg.eigvalsh((G_plus + G_plus.T) / 2)
assert abs(eig[0]) < 1e-8 * scale and eig[1] > 1e-2 * scale

# Equal principal minors, and determinant formula against direct simulation
minors = [np.linalg.det(np.delete(np.delete(G_plus, i, 0), i, 1))
          for i in range(4)]
assert np.ptp(minors) < 1e-7 * minors[0]
D = minors[0]
for m, n, k, l in [(0, 1, 2, 3), (2, 3, 0, 1), (0, 2, 3, 1), (0, 3, 1, 2)]:
    formula = (G_plus[k, m]*G_plus[l, n] - G_plus[k, n]*G_plus[l, m]) / D
    assert abs(formula - simulate(K_plus, m, n, k, l)) < 1e-6 * rho0
numerator = G_plus[2, 0]*G_plus[3, 1] - G_plus[2, 1]*G_plus[3, 0]

# Reciprocity in directly simulated measurements, all pairs of pairs
worst = 0.0
for p, q in itertools.product(itertools.combinations(range(4), 2), repeat=2):
    worst = max(worst, abs(simulate(K_plus, *p, *q) - simulate(K_minus, *q, *p)))
assert worst < 1e-6 * rho0
R_a = simulate(K_plus, 0, 1, 2, 3)
R_b = simulate(K_minus, 2, 3, 0, 1)
R_a_minus = simulate(K_minus, 0, 1, 2, 3)
R_b_plus = simulate(K_plus, 2, 3, 0, 1)
R_zero = simulate(K_zero, 0, 1, 2, 3)
assert abs(R_a - R_a_minus) > 0.1 * rho0     # plain field reversal is no symmetry
two_plus, two_minus = (simulate(K, 0, 1, 0, 1) for K in (K_plus, K_minus))

# Hall part and misalignment part from one field polarity
hall_part = (R_a - R_b_plus) / 2
even_part = (R_a + R_b_plus) / 2
assert abs(hall_part / hall_ideal - 1) < 0.02
assert abs(even_part - R_zero) < 0.02 * rho0
density_read = field / (e * hall_part)

# Series contact resistances
series = np.diag([50.0, 80.0, 120.0, 60.0])
G_series = np.linalg.solve(np.eye(4) + G_plus @ series, G_plus)
R_a_series = resistance(G_series, 0, 1, 2, 3)
two_series = resistance(G_series, 0, 1, 0, 1)
assert abs(R_a_series - R_a) < 1e-6 * rho0
assert abs(two_series - two_plus - series[0, 0] - series[1, 1]) < 1e-6 * rho0

# Mesh refinement
R_coarse = simulate(assemble(cross_mask(8), SIDES, drude_sigma(field)), 0, 1, 2, 3)
assert abs(R_coarse - R_a) < 0.01 * abs(R_a)

# A field component that is not reversed spoils the equality
mismatch = (simulate(assemble(mask, SIDES, drude_sigma(field + remanent)), 0, 1, 2, 3)
            - simulate(assemble(mask, SIDES, drude_sigma(-field + remanent)), 2, 3, 0, 1))
mismatch_formula = 2 * remanent / (density * e)
assert abs(mismatch / mismatch_formula - 1) < 0.03

# Neglected effect: relaxation time proportional to energy, partial degeneracy
kT = k_B * temperature
fermi = np.pi * hbar**2 * density / mass
eta = np.log(np.expm1(fermi / kT))


def thermal_average(function):
    weight = lambda x: x / (4 * np.cosh((x - eta) / 2)**2)
    top = quad(lambda x: weight(x) * function(x), 0, 60, limit=200)[0]
    return top / quad(weight, 0, 60, limit=200)[0]


mean_x = thermal_average(lambda x: x)


def spread_sigma(B):
    b = lambda x: mobility * B * x / mean_x
    diag = density*e/B * thermal_average(lambda x: b(x) / (1 + b(x)**2))
    off = density*e/B * thermal_average(lambda x: b(x)**2 / (1 + b(x)**2))
    return np.array([[diag, -off], [off, diag]])


K_sp = assemble(mask, SIDES, spread_sigma(field))
K_sm = assemble(mask, SIDES, spread_sigma(-field))
R_spread = simulate(K_sp, 0, 1, 2, 3)
R_spread_back = simulate(K_sm, 2, 3, 0, 1)
assert abs(R_spread - R_spread_back) < 1e-6 * rho0
hall_spread = (R_spread - simulate(K_sp, 2, 3, 0, 1)) / 2
density_spread = field / (e * hall_spread)

# Other neglected effects
free_path = hbar * np.sqrt(2 * np.pi * density) * mobility / e
landau_ratio = hbar * e * field / mass / kT
drive_ratio = e * (current * rho0 / arm_width) * free_path / kT
loading = simulate(K_plus, 2, 3, 2, 3) / 10e6

print(f"sheet density: {density*1e-4:.2e} cm^-2")
print(f"mobility: {mobility*1e4:.2e} cm2/Vs")
print(f"field B: {field:.3f} T; temperature: {temperature:.0f} K")
print(f"mobility times field: {mobility*field:.3f} (no unit)")
print(f"sheet resistance rho0: {rho0:.3f} ohm")
print(f"ideal Hall resistance B/(ne): {hall_ideal:.3f} ohm")
for name, G in (("+B", G_plus), ("-B", G_minus)):
    for i in range(4):
        print(f"G({name}) row {i+1}, mS:", " ".join(f"{g*1e3:9.5f}" for g in G[i]))
print(f"G31 G42 - G32 G41 at +B: {numerator*1e6:.5f} mS^2")
print(f"principal minor D at +B: {D*1e9:.5f} mS^3")
print(f"R_12,34(+B): {R_a:.4f} ohm")
print(f"R_34,12(-B): {R_b:.4f} ohm")
print(f"R_12,34(-B): {R_a_minus:.4f} ohm")
print(f"R_34,12(+B): {R_b_plus:.4f} ohm")
print(f"largest reciprocity gap, all pairs: {worst:.1e} ohm")
print(f"largest gap, random 6-terminal matrices: {worst_random:.1e} (model units)")
print(f"two-terminal R_12,12 at +B and -B: {two_plus:.4f} {two_minus:.4f} ohm")
print(f"R_12,34 at zero field: {R_zero:.4f} ohm")
print(f"field-even part from one polarity: {even_part:.4f} ohm")
print(f"field-odd (Hall) part from one polarity: {hall_part:.4f} ohm")
print(f"density read from Hall part: {density_read*1e-4:.4e} cm^-2")
print("series contact resistances 1-4:", *np.diag(series), "ohm")
print(f"with them: R_12,34 {R_a_series:.4f} ohm, R_12,12 {two_series:.4f} ohm")
print(f"square test: computed {square_R:.3f} ohm, exact {square_exact:.3f} ohm")
print(f"mesh shift of R_12,34, cell 1.25 to 0.625 um: {R_a-R_coarse:.4f} ohm")
print(f"remanent field: {remanent*1e3:.1f} mT")
print(f"mismatch it causes: {mismatch:.4f} ohm; 2b/(ne): {mismatch_formula:.4f} ohm")
print(f"Fermi energy: {fermi/e*1e3:.2f} meV; kT: {kT/e*1e3:.2f} meV")
print(f"tau ~ energy: R_12,34(+B) {R_spread:.4f}, R_34,12(-B) {R_spread_back:.4f} ohm")
print(f"tau ~ energy: Hall part {hall_spread:.3f} ohm")
print(f"tau ~ energy: density read {density_spread*1e-4:.3e} cm^-2")
print(f"mean free path: {free_path*1e6:.3f} um; arm width: {arm_width*1e6:.0f} um")
print(f"mean free path / arm width: {free_path/arm_width:.4f} (no unit)")
print(f"Landau spacing / kT: {landau_ratio:.4f} (no unit)")
print(f"current: {current*1e6:.1f} uA; energy gain per free path / kT: {drive_ratio:.2e}")
print(f"probe-pair resistance / 10 Mohm voltmeter: {loading:.2e} (no unit)")
print("finished without a failed check")
```

Running it gives:

```
sheet density: 3.00e+11 cm^-2
mobility: 1.00e+05 cm2/Vs
field B: 0.050 T; temperature: 77 K
mobility times field: 0.500 (no unit)
sheet resistance rho0: 208.050 ohm
ideal Hall resistance B/(ne): 104.025 ohm
G(+B) row 1, mS:   1.71256  -0.47999  -0.56578  -0.66679
G(+B) row 2, mS:  -0.46939   1.60089  -0.66074  -0.47076
G(+B) row 3, mS:  -0.80735  -0.43065   1.67322  -0.43521
G(+B) row 4, mS:  -0.43582  -0.69024  -0.44670   1.57276
G(-B) row 1, mS:   1.71256  -0.46939  -0.80735  -0.43582
G(-B) row 2, mS:  -0.47999   1.60089  -0.43065  -0.69024
G(-B) row 3, mS:  -0.56578  -0.66074   1.67322  -0.44670
G(-B) row 4, mS:  -0.66679  -0.47076  -0.43521   1.57276
G31 G42 - G32 G41 at +B: 0.36958 mS^2
principal minor D at +B: 2.62135 mS^3
R_12,34(+B): 140.9870 ohm
R_34,12(-B): 140.9870 ohm
R_12,34(-B): -66.4650 ohm
R_34,12(+B): -66.4650 ohm
largest reciprocity gap, all pairs: 1.9e-11 ohm
largest gap, random 6-terminal matrices: 4.4e-16 (model units)
two-terminal R_12,12 at +B and -B: 929.7348 929.7348 ohm
R_12,34 at zero field: 37.2540 ohm
field-even part from one polarity: 37.2610 ohm
field-odd (Hall) part from one polarity: 103.7260 ohm
density read from Hall part: 3.0087e+11 cm^-2
series contact resistances 1-4: 50.0 80.0 120.0 60.0 ohm
with them: R_12,34 140.9870 ohm, R_12,12 1059.7348 ohm
square test: computed 232.615 ohm, exact 232.607 ohm
mesh shift of R_12,34, cell 1.25 to 0.625 um: -0.0485 ohm
remanent field: 1.0 mT
mismatch it causes: 4.1508 ohm; 2b/(ne): 4.1610 ohm
Fermi energy: 10.72 meV; kT: 6.64 meV
tau ~ energy: R_12,34(+B) 163.5597, R_34,12(-B) 163.5597 ohm
tau ~ energy: Hall part 124.437 ohm
tau ~ energy: density read 2.508e+11 cm^-2
mean free path: 0.904 um; arm width: 20 um
mean free path / arm width: 0.0452 (no unit)
Landau spacing / kT: 0.0130 (no unit)
current: 1.0 uA; energy gain per free path / kT: 1.42e-03
probe-pair resistance / 10 Mohm voltmeter: 9.60e-05 (no unit)
finished without a failed check
```
